# Why 4f Electrons Screen the 5s and 5p Shells Incompletely: a program that tests the result

```python
"""Incomplete screening of 5s and 5p by 4f electrons in Ln3+ ions.

Result under test: one added proton plus one added 4f electron act on an
electron at radius r as the extra central charge q(r) = 1 - N(r), where N(r)
is the 4f charge enclosed in r. The first-order change of the mean radius is
  d<r> = - integral q(s) X(s) / s^2 ds,
where X(s) is the integral from 0 to s of chi, the first-order response of the
orbital's radial density to the perturbation r.
The size increment z_R is the average of q with weight X/s^2; the energy
increment z_E is <(shift of potential)> divided by <-1/r>.

Method: radial Dirac-Kohn-Sham equations, LDA exchange and VWN correlation,
kinetically balanced Gaussians, Hartree atomic units. P, Q: large and small
radial components; D = P^2 + Q^2; kappa: Dirac angular quantum number.
"""
import numpy as np
from scipy import constants
from pyscf import gto, dft

C_LIGHT = 1.0 / constants.fine_structure
C_NONREL = 30.0 * C_LIGHT
PM = constants.physical_constants["Bohr radius"][0] * 1e12

x_grid = np.linspace(np.log(1e-6), np.log(25.0), 1200)
step = x_grid[1] - x_grid[0]
r = np.exp(x_grid)
w = step * r


def enclosed(f):
    """Running integral of f from the origin, end-corrected trapezoid rule."""
    g = f * r
    total = np.concatenate(([0.0], np.cumsum(0.5 * step * (g[1:] + g[:-1]))))
    slope = np.gradient(g, step)
    return total - step**2 / 12 * (slope - slope[0])


def hartree(density):
    outer = enclosed(density / r)
    return enclosed(density) / r + outer[-1] - outer


def v_xc(density):
    rho = density / (4 * np.pi * r**2)
    return np.asarray(dft.libxc.eval_xc("LDA,VWN", rho, spin=0)[1][0]).ravel()


def make_basis(kappa):
    """Orthonormal large and small functions and the matrix of d/dr+kappa/r."""
    l = kappa if kappa > 0 else -kappa - 1
    a = 0.04 * 1.9 ** np.arange(34 if l < 2 else 24)
    gauss = np.exp(-np.outer(r**2, a))
    rr = r[:, None]
    large = rr ** (l + 1) * gauss
    small = ((l + 1 + kappa) * rr**l - 2 * a * rr ** (l + 2)) * gauss
    norm = np.sqrt(w @ large**2)
    root_w = np.sqrt(w)[:, None]
    q_large, r_large = np.linalg.qr(root_w * large / norm)
    q_small, r_small = np.linalg.qr(root_w * small / norm)
    return q_large, q_small, np.linalg.solve(r_large.T, r_small.T).T


BASIS = {k: make_basis(k) for k in (-1, 1, -2, 2, -3, 3, -4)}


def diagonalize(kappa, v, c):
    """All eigenvalues and components; columns carry the factor sqrt(w)."""
    ql, qs, pi = BASIS[kappa]
    n = ql.shape[1]
    h = np.block([[ql.T @ (v[:, None] * ql), c * pi.T],
                  [c * pi, qs.T @ (v[:, None] * qs) - 2 * c**2 * np.eye(n)]])
    e, vec = np.linalg.eigh(h)
    return e, ql @ vec[:n], qs @ vec[n:]


def orbital(kappa, index, v, c=C_LIGHT):
    """Energy, radial density and large component of one bound orbital."""
    e, p, q = diagonalize(kappa, v, c)
    k = len(e) // 2 + index
    return e[k], (p[:, k]**2 + q[:, k]**2) / w, p[:, k] / np.sqrt(w)


def mean_r(density):
    return w @ (r * density)


def solve_ion(z, occupations, c=C_LIGHT):
    """Self-consistent potential and radial density, Anderson mixing."""
    charge = z - sum(sum(o) for o in occupations.values())
    phi = (1 + 0.606 * r * z ** (1 / 3)) ** -2
    u = -(charge + 1 + (z - charge - 1) * phi)
    inputs, residuals = [], []
    for _ in range(200):
        density = np.zeros_like(r)
        for kappa, occ in occupations.items():
            e, p, q = diagonalize(kappa, u / r, c)
            cols = slice(len(e) // 2, len(e) // 2 + len(occ))
            density += (p[:, cols]**2 + q[:, cols]**2) @ np.array(occ) / w
        res = -z + r * (hartree(density) + v_xc(density)) - u
        if np.max(np.abs(res)) < 1e-6:
            return u / r, density
        inputs, residuals = (inputs + [u])[-6:], (residuals + [res])[-6:]
        u_best, r_best = u, res
        if len(inputs) > 3:
            du = np.array([a - u for a in inputs[:-1]]).T
            dr = np.array([a - res for a in residuals[:-1]]).T
            theta = np.linalg.lstsq(dr, -res, rcond=None)[0]
            u_best, r_best = u + du @ theta, res + dr @ theta
        u = u_best + 0.3 * r_best
    raise AssertionError("self-consistency not reached")


def ln_occupations(n4f):
    occ = {-1: [2.0] * 5, 1: [2.0] * 4, -2: [4.0] * 4,
           2: [4.0] * 2, -3: [6.0] * 2}
    if n4f:
        occ[3], occ[-4] = [n4f * 6 / 14], [n4f * 8 / 14]
    return occ


def density_response(kappa, index, v):
    """First-order change of the orbital's radial density for potential r."""
    e, p, q = diagonalize(kappa, v, C_LIGHT)
    k = len(e) // 2 + index
    coupling = p.T @ (r * p[:, k]) + q.T @ (r * q[:, k])
    gap = e[k] - e
    gap[k] = 1.0
    coupling[k] = 0.0
    mix = coupling / gap
    return 2 * (p[:, k] * (p @ mix) + q[:, k] * (q @ mix)) / w


# Test: one-electron Dirac energies against the closed formula.
for kappa, index, n in ((-1, 0, 1), (1, 3, 5), (-2, 3, 5), (-4, 0, 4)):
    za = 64 / C_LIGHT
    gamma = np.sqrt(kappa**2 - za**2)
    exact = C_LIGHT**2 * (
        1 / np.sqrt(1 + (za / (n - abs(kappa) + gamma))**2) - 1)
    found = orbital(kappa, index, -64 / r)[0]
    assert abs(found / exact - 1) < 2e-5, (kappa, found, exact)

# Test: self-consistent Ca2+ near the nonrelativistic limit against pyscf.
ca_v, _ = solve_ion(20, {-1: [2.0] * 3, 1: [2.0] * 2, -2: [4.0] * 2}, C_NONREL)
ca_3p = orbital(-2, 1, ca_v, C_NONREL)[0]
ca_basis = [[0, [0.05 * 2.2**k, 1.0]] for k in range(21)]
ca_basis += [[1, [0.05 * 2.2**k, 1.0]] for k in range(15)]
mol = gto.M(atom="Ca 0 0 0", charge=2, basis={"Ca": ca_basis}, verbose=0)
mf = dft.RKS(mol)
mf.xc = "LDA,VWN"
mf.kernel()
ca_reference = mf.mo_energy[8]
assert mf.converged and abs(ca_3p - ca_reference) < 1e-3

# Reference ion Gd3+ and its mean 4f electron.
gd_v, gd_density = solve_ion(64, ln_occupations(7))
e_f5, d_f5, _ = orbital(3, 0, gd_v)
e_f7, d_f7, _ = orbital(-4, 0, gd_v)
d4f = (6 * d_f5 + 8 * d_f7) / 14
n4f = enclosed(d4f)
q_extra = 1 - n4f
dv_direct = -1 / r + hartree(d4f)

# Test: Gauss's law against direct angular integration of the Coulomb force.
nodes, weights = np.polynomial.legendre.leggauss(300)
t, wt = 0.5 * (nodes + 1), 0.5 * weights


def direct_potential(x):
    distance = np.sqrt((x - r)[:, None]**2 + 4 * x * r[:, None] * t**2)
    return (w * d4f) @ ((2 * t / distance) @ wt)


for x in (0.5, 1.0, 2.0):
    h = 0.03 * x
    slope = (direct_potential(x + h) - direct_potential(x - h)) / (2 * h)
    assert abs(-slope * x**2 - np.interp(x, r, n4f)) < 5e-3


def analyse(kappa, index):
    """Enclosed 4f charge and charge increments for one outer orbital."""
    energy, d, p = orbital(kappa, index, gd_v)
    i_max = int(np.argmax(d))
    i_node = i_max
    while p[i_node] * p[i_max] > 0:
        i_node -= 1
    inside = enclosed(d)
    seen = enclosed(d * n4f)
    x_resp = enclosed(density_response(kappa, index, gd_v))
    effect = -enclosed(q_extra * x_resp / r**2)
    bare = -enclosed(x_resp / r**2)[-1]
    squeezed = 1 - np.interp(2 * r, r, n4f)
    out = dict(
        energy=energy, r_mean=mean_r(d), r_max=r[i_max], r_node=r[i_node],
        weight_in=inside[i_node],
        n_in=seen[i_node] / inside[i_node],
        n_out=(seen[-1] - seen[i_node]) / (inside[-1] - inside[i_node]),
        n_all=seen[-1], n_at_node=n4f[i_node], n_at_max=n4f[i_max],
        z_energy=-(w @ (d * dv_direct)) / (w @ (d / r)),
        z_size=effect[-1] / bare, bare=bare, dr_all=effect[-1],
        dr_in=effect[i_node], dr_out=effect[-1] - effect[i_node],
        x_ratio=x_resp.min() / x_resp.max(),
        z_squeezed=-enclosed(squeezed * x_resp / r**2)[-1] / bare)

    # Test: unscreened share equals the chance that 4f is farther out.
    assert abs((1 - out["n_all"]) - w @ (d4f * inside)) < 1e-4

    # Test: energy shift from diagonalization with a small perturbation.
    lam = 0.02
    up = orbital(kappa, index, gd_v + lam * dv_direct)[0]
    down = orbital(kappa, index, gd_v - lam * dv_direct)[0]
    shift = w @ (d * dv_direct)
    assert abs((up - down) / (2 * lam) - shift) < 1e-3 * abs(shift)
    out["de"] = shift

    # Test: size formula, whole and by region, from diagonalization.
    before = np.arange(len(r)) < i_node
    dv_in = np.where(before, dv_direct - dv_direct[i_node], 0.0)
    for dv, key in ((dv_direct, "dr_all"), (dv_in, "dr_in"),
                    (dv_direct - dv_in, "dr_out"), (-1 / r, "bare")):
        up = mean_r(orbital(kappa, index, gd_v + lam * dv)[1])
        down = mean_r(orbital(kappa, index, gd_v - lam * dv)[1])
        numeric = (up - down) / (2 * lam)
        assert abs(numeric - out[key]) < 5e-3 * abs(out["dr_all"]), key
    assert out["n_in"] < out["n_out"] < 1
    assert out["dr_all"] < 0 and out["z_squeezed"] < out["z_size"]
    return out


p3 = analyse(-2, 3)
others = {"5s": analyse(-1, 4), "5p1/2": analyse(1, 3)}

# Self-consistent step Gd3+ -> Tb3+, split by the averaged response.
tb_v, tb_density = solve_ion(65, ln_occupations(8))
chi = 0.5 * (density_response(-2, 3, gd_v) + density_response(-2, 3, tb_v))
dv_relax = hartree(tb_density) - hartree(gd_density) - hartree(d4f)
dv_xc = v_xc(tb_density) - v_xc(gd_density)
part_direct, part_relax, part_xc, part_bare = (
    w @ (chi * dv) for dv in (dv_direct, dv_relax, dv_xc, -1 / r))
r_tb = mean_r(orbital(-2, 3, tb_v)[1])
actual_step = r_tb - p3["r_mean"]
summed = part_direct + part_relax + part_xc
assert abs(summed - actual_step) < 0.03 * abs(actual_step)
d4f_tb = (6 * orbital(3, 0, tb_v)[1] + 8 * orbital(-4, 0, tb_v)[1]) / 14

# Contraction over the series, with and without relativity.
series = {}
for label, c in (("Dirac", C_LIGHT), ("nonrel", C_NONREL)):
    radii = []
    for z, n in ((57, 0), (71, 14)):
        v, _ = solve_ion(z, ln_occupations(n), c)
        d_half = orbital(1, 3, v, c)[1]
        d_three = orbital(-2, 3, v, c)[1]
        radii.append(mean_r((2 * d_half + 4 * d_three) / 6))
    assert radii[1] < radii[0]
    series[label] = radii

print(f"Ca2+ 3p energy, this solver: {ca_3p:.5f} Ha")
print(f"Ca2+ 3p energy, pyscf: {ca_reference:.5f} Ha")
print("Gd3+, one mean 4f electron")
print(f"4f5/2, 4f7/2 energies: {e_f5:.4f}, {e_f7:.4f} Ha")
print(f"4f density maximum on the grid: {r[np.argmax(d4f)]:.3f} bohr")
print(f"4f mean radius: {mean_r(d4f):.4f} bohr")
for x in (0.25, 0.5, 1.0, 1.5, 2.0, 3.0):
    print(f"N(r) at r = {x:.2f} bohr: {np.interp(x, r, n4f):.4f} e")
print("Gd3+, 5p3/2")
print(f"energy: {p3['energy']:.4f} Ha")
print(f"last grid point before outermost node: {p3['r_node']:.3f} bohr")
print(f"outer density maximum on the grid: {p3['r_max']:.3f} bohr")
print(f"mean radius: {p3['r_mean']:.4f} bohr")
print(f"5p charge inside node: {p3['weight_in']:.4f} e")
print(f"N at grid point before node: {p3['n_at_node']:.4f} e")
print(f"N at outer maximum on the grid: {p3['n_at_max']:.4f} e")
print(f"mean N, inner part: {p3['n_in']:.4f} e")
print(f"mean N, outer part: {p3['n_out']:.4f} e")
print(f"mean N, whole orbital: {p3['n_all']:.4f} e")
print(f"mean 1-N, inner part: {1 - p3['n_in']:.4f} e")
print(f"mean 1-N, outer part: {1 - p3['n_out']:.4f} e")
print(f"mean 1-N, whole orbital: {1 - p3['n_all']:.4f} e")
print(f"direct energy shift: {p3['de']:.4f} Ha")
print(f"energy increment z_E: {p3['z_energy']:.4f} e")
print(f"size increment z_R: {p3['z_size']:.4f} e")
print(f"z_R with 4f squeezed to half: {p3['z_squeezed']:.4f} e")
print(f"d<r>, bare proton: {p3['bare']:.5f} bohr")
print(f"d<r>, proton + 4f: {p3['dr_all']:.5f} bohr")
print(f"  from q up to grid point before node: {p3['dr_in']:.5f} bohr")
print(f"  from q beyond grid point before node: {p3['dr_out']:.5f} bohr")
print(f"min X / max X: {p3['x_ratio']:.4f}")
for name, o in others.items():
    print(f"{name} mean N inner, outer: {o['n_in']:.4f}, {o['n_out']:.4f} e")
    print(f"{name} z_E, z_R: {o['z_energy']:.4f}, {o['z_size']:.4f} e")
print("Gd3+ -> Tb3+, change of 5p3/2 mean radius")
print(f"direct (averaged response): {part_direct:.5f} bohr")
print(f"Hartree relaxation: {part_relax:.5f} bohr")
print(f"exchange-correlation: {part_xc:.5f} bohr")
print(f"sum of parts: {summed:.5f} bohr")
print(f"self-consistent change: {actual_step:.5f} bohr")
relaxed = (part_direct + part_relax) / part_bare
print(f"z_R with Hartree relaxation: {relaxed:.4f} e")
print(f"4f mean radius in Tb3+: {mean_r(d4f_tb):.4f} bohr")
print("La3+ -> Lu3+, mean 5p radius")
for label, (first, last) in series.items():
    print(f"{label}: {first:.4f} -> {last:.4f} bohr")
    print(f"{label} change: {(last - first) * PM:.2f} pm, "
          f"{100 * (last / first - 1):.2f} %")
print("OK")
```

Printed output:

```
Ca2+ 3p energy, this solver: -1.58485 Ha
Ca2+ 3p energy, pyscf: -1.58485 Ha
Gd3+, one mean 4f electron
4f5/2, 4f7/2 energies: -1.2654, -1.2373 Ha
4f density maximum on the grid: 0.563 bohr
4f mean radius: 0.8511 bohr
N(r) at r = 0.25 bohr: 0.0175 e
N(r) at r = 0.50 bohr: 0.2196 e
N(r) at r = 1.00 bohr: 0.7122 e
N(r) at r = 1.50 bohr: 0.9107 e
N(r) at r = 2.00 bohr: 0.9732 e
N(r) at r = 3.00 bohr: 0.9977 e
Gd3+, 5p3/2
energy: -1.8630 Ha
last grid point before outermost node: 0.707 bohr
outer density maximum on the grid: 1.378 bohr
mean radius: 1.5553 bohr
5p charge inside node: 0.0616 e
N at grid point before node: 0.4582 e
N at outer maximum on the grid: 0.8807 e
mean N, inner part: 0.1630 e
mean N, outer part: 0.8942 e
mean N, whole orbital: 0.8491 e
mean 1-N, inner part: 0.8370 e
mean 1-N, outer part: 0.1058 e
mean 1-N, whole orbital: 0.1509 e
direct energy shift: -0.1467 Ha
energy increment z_E: 0.1747 e
size increment z_R: 0.4007 e
z_R with 4f squeezed to half: 0.2365 e
d<r>, bare proton: -0.19755 bohr
d<r>, proton + 4f: -0.07916 bohr
  from q up to grid point before node: -0.06222 bohr
  from q beyond grid point before node: -0.01694 bohr
min X / max X: -0.0000
5s mean N inner, outer: 0.1353, 0.8434 e
5s z_E, z_R: 0.2220, 0.4878 e
5p1/2 mean N inner, outer: 0.1416, 0.8756 e
5p1/2 z_E, z_R: 0.1921, 0.4319 e
Gd3+ -> Tb3+, change of 5p3/2 mean radius
direct (averaged response): -0.07880 bohr
Hartree relaxation: 0.05767 bohr
exchange-correlation: -0.00357 bohr
sum of parts: -0.02470 bohr
self-consistent change: -0.02470 bohr
z_R with Hartree relaxation: 0.1080 e
4f mean radius in Tb3+: 0.8275 bohr
La3+ -> Lu3+, mean 5p radius
Dirac: 1.7534 -> 1.3676 bohr
Dirac change: -20.41 pm, -22.00 %
nonrel: 1.7732 -> 1.4166 bohr
nonrel change: -18.87 pm, -20.11 %
OK
```
